**One Fowler–Nordheim slope, many barriers**

For a triangular barrier of height φ and tunnelling mass m (in electron masses), the WKB current depends on field F only through B/F, with B proportional to √m φ^(3/2), apart from a field-independent factor. The program sums the current over emitter states and asserts that three barriers with equal mφ³ share one fitted slope, while a control with a different mφ³ does not. Their WKB slopes are all 247.05 MV/cm for heights of 2.6, 3.2 and 4.0 eV; exact Airy transmission spreads them by only 0.04%. It also asserts that the WKB current scales as 1/φ along the family, and as φ² if transmission is assigned by the emitter's normal energy. Combining the slope with the normal-incidence attenuation at the Fermi level through thin rectangular barriers recovers each height within 1% when the oxide band is parabolic. With 300 K and the image force included, retuned masses again give a common slope, and the curve shapes differ from the reference by at most about 0.3% in current. The output also gives the effects of two-band dispersion and trapped charge.

## Verification by program

```python
"""Fowler-Nordheim slope: which barrier parameters does it determine?

Result under test: for a triangular barrier of height phi and tunnelling mass m
(in electron masses), a deep Fermi sea and conserved transverse wavevector,
the WKB current depends on field F only through B/F, where
    B = (4/3) sqrt(2 m m_e) phi^(3/2) / (e hbar).
All pairs with equal m*phi^3 therefore share one Fowler-Nordheim slope.
Internal units: eV, nm, V/nm (1 V/nm = 10 MV/cm); currents in A/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy

E_CH, HBAR, M_E = const.e, const.hbar, const.m_e
KIN = HBAR**2 / (2 * M_E * E_CH) * 1e18      # hbar^2/(2 m_e), eV nm^2
KT = const.k * 300.0 / E_CH                  # thermal energy at 300 K, eV

# Rough typical inputs for aluminium / silicon dioxide
PHI0, MASS0, FERMI = 3.2, 0.4, 11.7
EPS_OPTICAL, EPS_STATIC, GAP = 2.1, 3.9, 9.0
THICKNESS = 10.0
TRAPPED = 1e12                               # trapped electrons per cm^2
heights = np.array([2.6, 3.2, 4.0])
masses = MASS0 * (PHI0 / heights)**3
fields = 1 / np.linspace(1 / 1.0, 1 / 0.7, 7)
F_MID = 0.9


def gauss(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def slope_formula(phi, m):
    return 4 / 3 * np.sqrt(m / KIN) * phi**1.5


def fitted_slope(currents, F=fields):
    return -np.polyfit(1 / F, np.log(currents / F**2), 1)[0]


def wkb_transmission(h, m, F):
    return np.exp(-4 / 3 * np.sqrt(m / KIN) * h**1.5 / F)


def airy_transmission(h, m, F, k):
    """Exact flux transmission, with psi and psi'/mass continuous."""
    theta = (F**2 * KIN / m)**(1 / 3)
    ai, aip, bi, bip = airy(h / theta)
    psi = bi + 1j * ai
    dpsi = -(F / theta) * (bip + 1j * aip)
    incident = 0.5 * (psi + dpsi / (1j * k * m))
    return F / (np.pi * theta * m) / (k * np.abs(incident)**2)


def state_sum_current(phi, m, F, exact=False, transverse_mass=None):
    """Explicit sum over energy and transverse wavevector at T = 0."""
    mt = m if transverse_mass is None else transverse_mass
    depth, wd = gauss(0, 2.5, 70)            # energy below the Fermi level
    kt, wk = gauss(0, np.sqrt(2.5 * mt / KIN), 70)
    D, K = np.meshgrid(depth, kt, indexing="ij")
    h = phi + D + KIN * K**2 / mt
    if exact:
        k = np.sqrt((FERMI - D) / KIN - K**2)
        trans = airy_transmission(h, m, F, k)
    else:
        trans = wkb_transmission(h, m, F)
    total = wd @ (trans * K) @ wk
    return E_CH**2 / (2 * np.pi**2 * HBAR) * total * 1e18 * 1e-4


def image_transmission(h, m, F):
    """WKB transmission with the classical image potential -q/x."""
    q = E_CH / (16 * np.pi * const.epsilon_0 * EPS_OPTICAL) * 1e9
    root = np.sqrt(h**2 - 4 * F * q)
    middle, half = h / (2 * F), root / (2 * F)
    angle, w = gauss(0, np.pi, 80)
    x = middle[:, None] - half[:, None] * np.cos(angle)
    action = (half[:, None]**2 * np.sin(angle)**2 / np.sqrt(x)) @ w
    return np.exp(-2 * np.sqrt(m * F / KIN) * action)


def depth_current(phi, m, F, hot=False, image=False):
    """Current from one integral over barrier depth, cold or at 300 K."""
    y, w = gauss(-1.2 if hot else 0.0, 2.5, 220)
    supply = KT * np.logaddexp(0, y / KT) if hot else y
    model = image_transmission if image else wkb_transmission
    total = w @ (supply * model(phi + y, m, F))
    unit = m * M_E * E_CH**3 / (2 * np.pi**2 * HBAR**3) * 1e-4
    return unit * total


def curve(function, phi, m, **options):
    return np.array([function(phi, m, F, **options) for F in fields])


# Family property, from the explicit sum over emitter states
B = slope_formula(PHI0, MASS0)
wkb = [curve(state_sum_current, p, m) for p, m in zip(heights, masses)]
wkb_slopes = np.array([fitted_slope(j) for j in wkb])
assert np.ptp(wkb_slopes) / B < 1e-6
assert np.allclose(wkb_slopes, B, rtol=3e-3)   # finite B/F correction
for p, j in zip(heights, wkb):
    assert np.allclose(j / wkb[1], PHI0 / p, rtol=1e-5)

# Control off the family: same height, another mass
control_mass = 0.5
control = fitted_slope(curve(state_sum_current, PHI0, control_mass))
assert abs(control / wkb_slopes[1] - np.sqrt(control_mass / MASS0)) < 3e-3

# The single depth integral agrees with the explicit sum over states
for p, m, j in zip(heights, masses, wkb):
    assert np.allclose(curve(depth_current, p, m), j, rtol=1e-6)

# Large-B/F expansion and absolute current
beta_big = 200.0
G_scaled = quad(lambda x: x * np.exp(-beta_big * ((1 + x)**1.5 - 1)),
                0, 0.3, epsabs=1e-16, epsrel=1e-11)[0]
assert abs((1 - 9 * beta_big**2 / 4 * G_scaled) * beta_big - 1) < 0.02
beta = B / F_MID
j_mid = state_sum_current(PHI0, MASS0, F_MID)
j_law = (E_CH**2 * (F_MID * 1e9)**2 / (16 * np.pi**2 * HBAR * PHI0)
         * np.exp(-beta) * 1e-4)
assert abs(j_mid / (j_law * (1 - 1 / beta)) - 1) < 0.01

# Transmission assigned by emitter normal energy: opposite current trend
mid = np.array([state_sum_current(p, m, F_MID)
                for p, m in zip(heights, masses)])
normal = np.array([state_sum_current(p, m, F_MID, transverse_mass=1.0)
                   for p, m in zip(heights, masses)])
assert np.allclose(normal / mid, 1 / masses, rtol=1e-5)
assert np.allclose(normal / normal[1], (heights / PHI0)**2, rtol=1e-5)

# Exact Airy transmission keeps the slope and adds an interface factor
exact = [curve(state_sum_current, p, m, exact=True)
         for p, m in zip(heights, masses)]
exact_slopes = np.array([fitted_slope(j) for j in exact])
assert np.allclose(exact_slopes, B, rtol=0.01)
exact_mid = np.array([state_sum_current(p, m, F_MID, exact=True)
                      for p, m in zip(heights, masses)])
interface = exact_mid / mid
v_metal, v_barrier = np.sqrt(FERMI), np.sqrt(heights / masses)
factor = 4 * v_metal * v_barrier / (v_metal**2 + v_barrier**2)
assert np.allclose(interface, factor, rtol=0.05)

# Barrier heights inferred from one data set with various assumed masses
assumed = np.array([0.2, 0.3, 0.4, 0.5, 1.0])
inferred = (0.75 * exact_slopes[1] * np.sqrt(KIN / assumed))**(2 / 3)
assert abs(inferred[2] - PHI0) < 0.02


# Second measurement: low-bias attenuation with oxide thickness
def rectangular_transmission(phi, m, d):
    k, kap = np.sqrt(FERMI / KIN), np.sqrt(m * phi / KIN)
    g, s = np.exp(-kap * d), kap / m
    matrix = np.array([[1, -1, -g, 0], [-1j * k, s, -s * g, 0],
                       [0, g, 1, -1], [0, -s * g, s, -1j * k]])
    t = np.linalg.solve(matrix, np.array([-1, -1j * k, 0, 0]))[3]
    return abs(t)**2


attenuation = np.array([
    np.log(rectangular_transmission(p, m, 2.5)
           / rectangular_transmission(p, m, 3.0)) / 0.5
    for p, m in zip(heights, masses)])
assert np.allclose(attenuation, 2 * np.sqrt(masses * heights / KIN), rtol=1e-5)
recovered = 0.75 * exact_slopes / (attenuation / 2)
assert np.allclose(recovered, heights, rtol=0.01)

# Two-band dispersion in the oxide gap: depth v becomes v(1-v/GAP)
band_ratio = np.array([
    quad(lambda v: np.sqrt(v * (1 - v / GAP)), 0, p)[0] / (2 / 3 * p**1.5)
    for p in heights])
s = heights / GAP
assert np.allclose(band_ratio, 1 - 0.3 * s - 3 * s**2 / 56, atol=0.003)
band_masses = masses / band_ratio**2
biased_height = PHI0 * band_ratio[1] / np.sqrt(1 - PHI0 / GAP)

# Temperature and image force
hot_slopes = np.array([fitted_slope(curve(depth_current, p, m, hot=True))
                       for p, m in zip(heights, masses)])
image_slopes = np.array([fitted_slope(curve(depth_current, p, m, image=True))
                         for p, m in zip(heights, masses)])
hot_gain = (depth_current(PHI0, MASS0, F_MID, hot=True)
            / depth_current(PHI0, MASS0, F_MID))
x_hot = np.pi * KT * 2 * np.sqrt(MASS0 * PHI0 / KIN) / F_MID
assert abs(hot_gain / (x_hot / np.sin(x_hot)) - 1) < 0.02

# Retuned family with both effects present; remaining curvature difference
both = dict(hot=True, image=True)
reference = curve(depth_current, PHI0, MASS0, **both)
target = fitted_slope(reference)
retuned, residual = [], []
for p, m in zip(heights, masses):
    new = brentq(lambda q: fitted_slope(curve(depth_current, p, q, **both))
                 - target, 0.75 * m, 1.3 * m, xtol=1e-10)
    gap_log = np.log(curve(depth_current, p, new, **both) / reference)
    retuned.append(new)
    residual.append(np.max(np.abs(gap_log - gap_log.mean())))
assert max(residual) < 0.03

# Trapped electrons at mid-oxide lower the cathode field at fixed voltage
shift = (E_CH * TRAPPED * 1e4 / (2 * const.epsilon_0 * EPS_STATIC)) * 1e-9
trapped_curve = np.array([depth_current(PHI0, MASS0, F - shift)
                          for F in fields])
trapped_slope = fitted_slope(trapped_curve)
trapped_height = PHI0 * (trapped_slope / wkb_slopes[1])**(2 / 3)

# Barrier must stay triangular within the film
exit_length = heights.max() / fields.min()
assert exit_length < THICKNESS
hiding_error = np.log(heights[-1] / heights[0]) / beta


def row(label, values, unit, digits=3):
    print(f"{label}: " + ", ".join(f"{v:.{digits}f}" for v in values)
          + f" {unit}")


print("INPUTS (rough typical values, Al/SiO2)")
print(f"reference height {PHI0} eV, mass {MASS0} m_e")
print(f"Fermi energy {FERMI} eV, oxide gap {GAP} eV")
print(f"relative permittivity: optical {EPS_OPTICAL}, static {EPS_STATIC}")
print(f"oxide thickness {THICKNESS} nm")
print(f"field window {10*fields.min():.1f} to {10*fields.max():.1f} MV/cm")
print(f"single-field comparisons at {10*F_MID:.1f} MV/cm")
print("FAMILY (three members, in this order below)")
row("heights", heights, "eV", 1)
row("masses", masses, "m_e", 4)
print(f"m phi^3 = {MASS0*PHI0**3:.4f} m_e eV^3")
print(f"B from formula = {10*B:.3f} MV/cm")
row("fitted WKB slopes", 10 * wkb_slopes, "MV/cm", 4)
row("fitted exact Airy slopes", 10 * exact_slopes, "MV/cm", 3)
print(f"control slope, 3.2 eV and {control_mass} m_e: {10*control:.2f} MV/cm")
print("INFERRED HEIGHT FROM ONE AIRY DATA SET")
row("assumed masses", assumed, "m_e", 1)
row("inferred heights", inferred, "eV", 3)
print("CURRENT AND INTERCEPT")
print(f"B/F = {beta:.3f} (no unit)")
print(f"WKB current, reference member: {j_mid:.4e} A/cm2")
print(f"leading-law current: {j_law:.4e} A/cm2")
row("WKB current / reference", mid / mid[1], "(ratio)")
row("same, normal-energy rule", normal / normal[1], "(ratio)")
row("Airy current / WKB current", interface, "(ratio)")
row("interface factor formula", factor, "(ratio)")
row("Airy current / reference", exact_mid / exact_mid[1], "(ratio)")
print(f"slope error hiding full WKB spread: {100*hiding_error:.2f} %")
print("SECOND MEASUREMENT: LOW-BIAS ATTENUATION")
row("2 kappa", attenuation, "1/nm", 3)
row("recovered heights", recovered, "eV", 3)
print(f"recovered for two-band 3.2 eV barrier: {biased_height:.3f} eV")
print("NEGLECTED EFFECTS")
row("two-band slope / parabolic slope", band_ratio, "(ratio)", 4)
row("two-band masses restoring B", band_masses, "m_e", 4)
row("300 K slope change", 100 * (hot_slopes / wkb_slopes - 1), "%", 2)
row("image slope change", 100 * (image_slopes / wkb_slopes - 1), "%", 2)
print(f"300 K current / cold current: {hot_gain:.3f} (ratio)")
print(f"slope with 300 K and image: {10*target:.3f} MV/cm")
row("masses retuned to that slope", retuned, "m_e", 4)
row("largest leftover in ln J", residual, "(no unit)", 5)
print(f"trapped sheet density: {TRAPPED:.1e} 1/cm2")
print(f"its cathode field reduction: {10*shift:.3f} MV/cm")
print(f"its slope change: {100*(trapped_slope/wkb_slopes[1]-1):.2f} %")
print(f"height then inferred with 0.4 m_e: {trapped_height:.3f} eV")
print(f"longest tunnelling distance: {exit_length:.2f} nm")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical values, Al/SiO2)
reference height 3.2 eV, mass 0.4 m_e
Fermi energy 11.7 eV, oxide gap 9.0 eV
relative permittivity: optical 2.1, static 3.9
oxide thickness 10.0 nm
field window 7.0 to 10.0 MV/cm
single-field comparisons at 9.0 MV/cm
FAMILY (three members, in this order below)
heights: 2.6, 3.2, 4.0 eV
masses: 0.7457, 0.4000, 0.2048 m_e
m phi^3 = 13.1072 m_e eV^3
B from formula = 247.305 MV/cm
fitted WKB slopes: 247.0504, 247.0504, 247.0504 MV/cm
fitted exact Airy slopes: 247.123, 247.082, 247.033 MV/cm
control slope, 3.2 eV and 0.5 m_e: 276.27 MV/cm
INFERRED HEIGHT FROM ONE AIRY DATA SET
assumed masses: 0.2, 0.3, 0.4, 0.5, 1.0 m_e
inferred heights: 4.029, 3.520, 3.198, 2.969, 2.356 eV
CURRENT AND INTERCEPT
B/F = 27.478 (no unit)
WKB current, reference member: 4.3916e-05 A/cm2
leading-law current: 4.5456e-05 A/cm2
WKB current / reference: 1.231, 1.000, 0.800 (ratio)
same, normal-energy rule: 0.660, 1.000, 1.562 (ratio)
Airy current / WKB current: 1.699, 1.973, 1.932 (ratio)
interface factor formula: 1.682, 1.964, 1.936 (ratio)
Airy current / reference: 1.060, 1.000, 0.783 (ratio)
slope error hiding full WKB spread: 1.57 %
SECOND MEASUREMENT: LOW-BIAS ATTENUATION
2 kappa: 14.268, 11.592, 9.274 1/nm
recovered heights: 2.598, 3.197, 3.996 eV
recovered for two-band 3.2 eV barrier: 3.529 eV
NEGLECTED EFFECTS
two-band slope / parabolic slope: 0.9083, 0.8854, 0.8537 (ratio)
two-band masses restoring B: 0.9040, 0.5102, 0.2810 m_e
300 K slope change: -2.57, -1.61, -1.00 %
image slope change: -1.63, -1.09, -0.71 %
300 K current / cold current: 1.215 (ratio)
slope with 300 K and image: 240.294 MV/cm
masses retuned to that slope: 0.7709, 0.4000, 0.2005 m_e
largest leftover in ln J: 0.00310, 0.00000, 0.00125 (no unit)
trapped sheet density: 1.0e+12 1/cm2
its cathode field reduction: 0.232 MV/cm
its slope change: 6.08 %
height then inferred with 0.4 m_e: 3.328 eV
longest tunnelling distance: 5.71 nm
finished without a failed check
```
